# Small-signal decay of excess carriers at appreciable trap density: a numerical check

```python
"""
Result under test: small neutral excesses of electrons and holes in a uniform
semiconductor with one trap level decay with the two constants
    lambda = S/2 +- sqrt(S^2/4 - D),
    S = u(x+n0) + v(x+p0),   D = u v x (x+n0+p0),
    x = N f(1-f),  u = cn/f,  v = cp/(1-f).
n0, p0 : equilibrium electron and hole densities (cm^-3)
N, f   : trap density (cm^-3) and equilibrium electron occupation
cn, cp : electron and hole capture coefficients (cm^3/s)
n1, p1 : carrier densities with the Fermi level at the trap level (cm^-3)
Material values are rough, typical of nickel-doped n-type germanium.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.constants import k, e
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq


def rates(n, p, nt, cn, cp, n1, p1, N):
    """Full nonlinear time derivatives of n, p and trapped electrons nt."""
    electron_capture = cn * (n * (N - nt) - n1 * nt)
    hole_capture = cp * (p * nt - p1 * (N - nt))
    return -electron_capture, -hole_capture, electron_capture - hole_capture


def trace_and_det(n0, p0, f, cn, cp, N):
    x, u, v = N * f * (1 - f), cn / f, cp / (1 - f)
    return u * (x + n0) + v * (x + p0), u * v * x * (x + n0 + p0)


def decay_constants(n0, p0, f, cn, cp, N):
    S, D = trace_and_det(n0, p0, f, cn, cp, N)
    fast = S / 2 + (S * S / 4 - D) ** 0.5
    return D / fast, fast


# ---- symbolic linearization of the nonlinear rates ----
n, p, nt, n1s, p1s, s = sp.symbols("n p nt n1 p1 s")
n0s, p0s, fs, cns, cps, Ns = sp.symbols("n0 p0 f cn cp N", positive=True)
jac = sp.Matrix(rates(n, p, nt, cns, cps, n1s, p1s, Ns)).jacobian([n, p, nt])
jac = jac.subs({n: n0s, p: p0s, nt: fs * Ns,
                n1s: n0s * (1 - fs) / fs, p1s: p0s * fs / (1 - fs)})
S_sym, D_sym = trace_and_det(n0s, p0s, fs, cns, cps, Ns)
char_poly = (s * sp.eye(3) - jac).det()
assert sp.simplify(char_poly - s * (s**2 + S_sym * s + D_sym)) == 0
args = (n0s, p0s, fs, cns, cps, Ns)
jac_mp = sp.lambdify(args, jac, "mpmath")
jac_np = sp.lambdify(args, jac, "numpy")

# ---- roots, ordering and amplitude bound on random cases ----
mp.mp.dps = 40
rng = np.random.default_rng(4)


def precise_constants(values):
    eig = mp.eig(jac_mp(*values), left=False, right=False)
    return sorted([-mp.re(z) for z in eig], key=abs)


bound_cases = 0
for _ in range(60):
    vals = [mp.mpf(10) ** mp.mpf(float(rng.uniform(13, 16))),
            mp.mpf(10) ** mp.mpf(float(rng.uniform(10, 14))),
            mp.mpf(float(rng.uniform(0.02, 0.98))),
            mp.mpf(10) ** mp.mpf(float(rng.uniform(-9, -7))),
            mp.mpf(10) ** mp.mpf(float(rng.uniform(-9, -7))),
            mp.mpf(10) ** mp.mpf(float(rng.uniform(12, 16)))]
    zero, slow_e, fast_e = precise_constants(vals)
    slow_f, fast_f = decay_constants(*vals)
    assert abs(zero) < 1e-12 * slow_e
    assert abs(slow_e / slow_f - 1) < 1e-12
    assert abs(fast_e / fast_f - 1) < 1e-12
    a0, b0, ff, c_e, c_h, dens = vals
    r_e, r_h = c_e * dens * (1 - ff), c_h * dens * ff
    assert min(r_e, r_h) < slow_e < max(r_e, r_h) < fast_e
    q = (r_e + r_h) / (c_e * a0 / ff + c_h * b0 / (1 - ff))
    if q < 1:
        bound_cases += 1
        for r in (r_e, r_h):
            assert abs((r - slow_e) / (fast_e - slow_e)) < q / (1 - q)
assert bound_cases > 5

# ---- germanium example: rough inputs ----
T = 300.0
gap, depth = 0.66, 0.30             # eV
N_D, N = 3.0e15, 1.0e15             # cm^-3
cn, cp = 2.0e-9, 4.0e-8             # cm^3/s
mu_n, mu_p = 3900.0, 1900.0         # cm^2/Vs


def equilibrium(temp):
    kT = k * temp / e
    Nc = 1.0e19 * (temp / 300) ** 1.5
    Nv = 5.0e18 * (temp / 300) ** 1.5
    ni2 = Nc * Nv * np.exp(-gap / kT)
    n1 = Nc * np.exp(-depth / kT)

    def charge(dens):
        return N_D + ni2 / dens - dens - N * (1 + dens / (dens + n1))
    n0 = brentq(charge, 1e12, N_D, xtol=1e-2, rtol=1e-14)
    return n0, ni2 / n0, n0 / (n0 + n1), n1, ni2 / n1, ni2, Nc, Nv, kT


n0, p0, f0, n1, p1, ni2, Nc, Nv, kT = equilibrium(T)
S, D = trace_and_det(n0, p0, f0, cn, cp, N)
slow, fast = decay_constants(n0, p0, f0, cn, cp, N)
r_n, r_p = cn * N * (1 - f0), cp * N * f0
A_n, A_p = (fast - r_n) / (fast - slow), (fast - r_p) / (fast - slow)
x, u, v = N * f0 * (1 - f0), cn / f0, cp / (1 - f0)
relax = u * n0 + v * p0
dilute_rate = u * v * x * (n0 + p0) / relax
tau_n, tau_p = (v * x + relax) / D, (u * x + relax) / D
N_cross = relax / (u + v) / (f0 * (1 - f0))

# ---- nonlinear decay after pair generation; time in microseconds ----
times = np.concatenate([np.linspace(0, 0.3, 61), np.linspace(0.35, 10, 194)])
linear = np.array([A * np.exp(-slow * times * 1e-6)
                   + (1 - A) * np.exp(-fast * times * 1e-6)
                   for A in (A_n, A_p)])


def nonlinear_decay(delta):
    def rhs(t, y):
        r = rates(n0 + delta * y[0], p0 + delta * y[1],
                  f0 * N + delta * y[2], cn, cp, n1, p1, N)
        return [r[0] / delta * 1e-6, r[1] / delta * 1e-6,
                r[2] / delta * 1e-6, y[0], y[1]]
    sol = solve_ivp(rhs, (0, times[-1]), [1, 1, 0, 0, 0], method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-10, max_step=0.02)
    assert sol.success
    return sol.y


def deviation(curves):
    return np.max(np.abs(curves[:2] - linear))


weak = nonlinear_decay(1e10)
weak_error = deviation(weak)
assert weak_error < 1e-4
assert abs(weak[3, -1] * 1e-6 / tau_n - 1) < 5e-4
assert abs(weak[4, -1] * 1e-6 / tau_p - 1) < 5e-4
growth = deviation(nonlinear_decay(1e12)) / deviation(nonlinear_decay(1e11))
assert 9.5 < growth < 10.5
error_13 = deviation(nonlinear_decay(1e13))
error_14 = deviation(nonlinear_decay(1e14))

# ---- dilute limit against the steady-state recombination rate ----
N_small, step = 1e10, 1e-4 * p0
excess_product = (n0 + step) * (p0 + step) - ni2
steady_rate = excess_product / ((n0 + step + n1) / (cp * N_small)
                                + (p0 + step + p1) / (cn * N_small))
slow_small, fast_small = decay_constants(n0, p0, f0, cn, cp, N_small)
assert abs(slow_small / (steady_rate / step) - 1) < 1e-3
assert abs(dilute_rate * N_small / N / (steady_rate / step) - 1) < 1e-3
assert abs(fast_small / (cn * (n0 + n1) + cp * (p0 + p1)) - 1) < 1e-3

# ---- dense limit ----
dense = precise_constants([mp.mpf(float(z))
                           for z in (n0, p0, f0, cn, cp, 1e20)])
capture = sorted([cn * 1e20 * (1 - f0), cp * 1e20 * f0])
assert abs(dense[1] / capture[0] - 1) < 1e-3
assert abs(dense[2] / capture[1] - 1) < 1e-3


# ---- trap-density scan from numerical eigenvectors, fixed n0 ----
def modes(density):
    w, V = np.linalg.eig(np.array(jac_np(n0, p0, f0, cn, cp, density), float))
    weights = np.linalg.solve(V, np.array([1.0, 1.0, 0.0]))
    order = np.argsort(np.abs(w))
    i_slow, i_fast = order[1], order[2]
    hole_fast = (weights[i_fast] * V[1, i_fast]).real
    sl, fa = -w[i_slow].real, -w[i_fast].real
    sl_f, fa_f = decay_constants(n0, p0, f0, cn, cp, density)
    assert abs(sl / sl_f - 1) < 1e-6 and abs(fa / fa_f - 1) < 1e-6
    assert abs(hole_fast - (cp * density * f0 - sl_f) / (fa_f - sl_f)) < 1e-7
    return sl, fa, hole_fast


assert abs(modes(1e11)[2] / modes(1e10)[2] / 10 - 1) < 0.02
scan = [(d,) + modes(d) for d in (1e12, 1e13, 1e14, 1e15, 1e16)]

# ---- neglected lower acceptor level, 0.22 eV above the valence band ----
lower_height, cn_low, cp_low = 0.22, 1.0e-8, 2.0e-8
p1_low = Nv * np.exp(-lower_height / kT)
n1_low = ni2 / p1_low


def two_level_matrix(c_e, c_h):
    """Linear matrix for excess n, p and neutral traps, by differences."""
    pop = np.array([n1_low / n0, 1.0, n0 / n1])
    neutral, single, double = N * pop / pop.sum()

    def derivative(d):
        ne, ph = n0 + d[0], p0 + d[1]
        t0 = neutral + d[2]
        t2 = double + d[1] - d[0] + d[2]
        t1 = single - d[2] - (d[1] - d[0] + d[2])
        up_e = cn * (ne * t1 - n1 * t2)
        up_h = cp * (ph * t2 - p1 * t1)
        low_e = c_e * (ne * t0 - n1_low * t1)
        low_h = c_h * (ph * t1 - p1_low * t0)
        return np.array([-up_e - low_e, -up_h - low_h, low_h - low_e])
    h = 1e10
    return np.column_stack([(derivative(h * unit) - derivative(-h * unit))
                            / (2 * h) for unit in np.eye(3)])


def two_level_curves(matrix):
    start = np.array([1.0, 1.0, 0.0])
    return np.array([expm(matrix * t * 1e-6) @ start for t in times]).T


assert deviation(two_level_curves(two_level_matrix(0.0, 0.0))) < 1e-3
full_matrix = two_level_matrix(cn_low, cp_low)
full_rates = np.sort(-np.linalg.eigvals(full_matrix).real)
lower_error = deviation(two_level_curves(full_matrix))

# ---- other neglected effects and sensitivities ----
B_rad, C_auger, s_surface, width = 5e-14, 1e-31, 100.0, 0.05
warm = equilibrium(320.0)
slow_warm, fast_warm = decay_constants(*warm[:3], cn, cp, N)
slow_2cn, fast_2cn = decay_constants(n0, p0, f0, 2 * cn, cp, N)
conduct_slow = (mu_n * A_n + mu_p * A_p) / (mu_n + mu_p)
i100 = int(np.argmin(np.abs(times - 0.1)))
ns = 1e9

print(f"Temperature {T:.0f} K; kT = {kT:.5f} eV")
print(f"Gap {gap:.2f} eV; trap depth below conduction band {depth:.2f} eV")
print(f"Band densities Nc = {Nc:.1e}, Nv = {Nv:.1e} cm^-3")
print(f"Donors {N_D:.1e} cm^-3; traps N = {N:.1e} cm^-3")
print(f"Capture coefficients cn = {cn:.1e}, cp = {cp:.1e} cm^3/s")
print(f"Intrinsic density {np.sqrt(ni2):.3e} cm^-3")
print(f"n0 = {n0:.4e} cm^-3; p0 = {p0:.4e} cm^-3")
print(f"n1 = {n1:.4e} cm^-3; p1 = {p1:.4e} cm^-3")
print(f"Trap occupation f = {f0:.5f}; x = {x:.4e} cm^-3")
print(f"u = {u:.4e} cm^3/s; v = {v:.4e} cm^3/s")
print(f"u*n0 = {u*n0:.4e} s^-1; v*p0 = {v*p0:.4e} s^-1")
print(f"Capture rates r_n = {r_n:.4e}, r_p = {r_p:.4e} s^-1")
print(f"Capture times 1/r_n = {ns/r_n:.1f}, 1/r_p = {ns/r_p:.2f} ns")
print(f"S = {S:.5e} s^-1; D = {D:.5e} s^-2")
print(f"Slow constant {slow:.4e} s^-1; fast constant {fast:.4e} s^-1")
print(f"Slow decay time {ns/slow:.1f} ns; fast decay time {ns/fast:.2f} ns")
print(f"Dilute-formula lifetime {ns/dilute_rate:.2f} ns")
print(f"Ratio slow time / dilute lifetime {dilute_rate/slow:.2f}")
print(f"Electron amplitudes: slow {A_n:.4f}, fast {1-A_n:.4f}")
print(f"Hole amplitudes: slow {A_p:.4f}, fast {1-A_p:.4f}")
print(f"Steady-state lifetimes: electron {ns*tau_n:.1f}, "
      f"hole {ns*tau_p:.2f} ns")
print(f"Crossover trap density {N_cross:.3e} cm^-3")
print(f"Excess left at {1000*times[i100]:.0f} ns: electrons "
      f"{weak[0,i100]:.4f}, holes {weak[1,i100]:.4f}")
print(f"Mobilities {mu_n:.0f} (electron), {mu_p:.0f} (hole) cm^2/Vs")
print(f"Slow amplitude of photoconductance {conduct_slow:.4f}")
print("Trap-density scan at fixed n0:")
for d, sl, fa, hf in scan:
    print(f"N={d:.0e} cm^-3: slow {ns/sl:.1f} ns, fast {ns/fa:.2f} ns, "
          f"dilute {ns*N/(dilute_rate*d):.2f} ns, hole fast part {hf:.4f}")
print(f"Max error of linear curves / initial excess of 1e10 cm^-3: {weak_error:.1e}")
print(f"Same, excess 1e13 cm^-3: {error_13:.4f}")
print(f"Same, excess 1e14 cm^-3: {error_14:.4f}")
print(f"Error growth for tenfold excess: {growth:.2f}")
print(f"Lower level {lower_height:.2f} eV above valence band; "
      f"cn {cn_low:.0e}, cp {cp_low:.0e} cm^3/s")
print("Decay times with lower level: "
      + ", ".join(f"{ns/r:.2f}" for r in full_rates) + " ns")
print(f"Max curve change from lower level: {lower_error:.4f}")
print(f"Radiative coefficient {B_rad:.0e} cm^3/s: rate {B_rad*n0:.1f} s^-1")
print(f"Auger coefficient {C_auger:.0e} cm^6/s: "
      f"rate {C_auger*n0**2:.2f} s^-1")
print(f"Surface velocity {s_surface:.0f} cm/s, wafer {width:.2f} cm: "
      f"rate {2*s_surface/width:.0f} s^-1")
print(f"Degeneracy correction n0/(sqrt(8) Nc) = {n0/(np.sqrt(8)*Nc):.1e}")
print(f"At 320 K, fixed cn, cp and energies: slow {ns/slow_warm:.1f}, "
      f"fast {ns/fast_warm:.2f} ns")
print(f"With cn doubled: slow {ns/slow_2cn:.1f}, fast {ns/fast_2cn:.2f} ns")
print("success")
```

Running it gives:

```
Temperature 300 K; kT = 0.02585 eV
Gap 0.66 eV; trap depth below conduction band 0.30 eV
Band densities Nc = 1.0e+19, Nv = 5.0e+18 cm^-3
Donors 3.0e+15 cm^-3; traps N = 1.0e+15 cm^-3
Capture coefficients cn = 2.0e-09, cp = 4.0e-08 cm^3/s
Intrinsic density 2.022e+13 cm^-3
n0 = 1.0784e+15 cm^-3; p0 = 3.7904e+11 cm^-3
n1 = 9.1248e+13 cm^-3; p1 = 4.4796e+12 cm^-3
Trap occupation f = 0.92199; x = 7.1927e+13 cm^-3
u = 2.1692e-09 cm^3/s; v = 5.1273e-07 cm^3/s
u*n0 = 2.3393e+06 s^-1; v*p0 = 1.9434e+05 s^-1
Capture rates r_n = 1.5603e+05, r_p = 3.6879e+07 s^-1
Capture times 1/r_n = 6409.2, 1/r_p = 27.12 ns
S = 3.95691e+07 s^-1; D = 9.20559e+13 s^-2
Slow constant 2.4822e+06 s^-1; fast constant 3.7087e+07 s^-1
Slow decay time 402.9 ns; fast decay time 26.96 ns
Dilute-formula lifetime 29.36 ns
Ratio slow time / dilute lifetime 13.72
Electron amplitudes: slow 1.0672, fast -0.0672
Hole amplitudes: slow 0.0060, fast 0.9940
Steady-state lifetimes: electron 428.1, hole 29.22 ns
Crossover trap density 6.841e+13 cm^-3
Excess left at 100 ns: electrons 0.8310, holes 0.0290
Mobilities 3900 (electron), 1900 (hole) cm^2/Vs
Slow amplitude of photoconductance 0.7196
Trap-density scan at fixed n0:
N=1e+12 cm^-3: slow 29390.7 ns, fast 394.22 ns, dilute 29357.75 ns, hole fast part 0.0011
N=1e+13 cm^-3: slow 2973.2 ns, fast 389.46 ns, dilute 2935.78 ns, hole fast part 0.0145
N=1e+14 cm^-3: slow 476.2 ns, fast 241.70 ns, dilute 293.58 ns, hole fast part 0.7794
N=1e+15 cm^-3: slow 402.9 ns, fast 26.96 ns, dilute 29.36 ns, hole fast part 0.9940
N=1e+16 cm^-3: slow 256.5 ns, fast 2.71 ns, dilute 2.94 ns, hole fast part 0.9995
Max error of linear curves / initial excess of 1e10 cm^-3: 1.8e-06
Same, excess 1e13 cm^-3: 0.0018
Same, excess 1e14 cm^-3: 0.0170
Error growth for tenfold excess: 10.00
Lower level 0.22 eV above valence band; cn 1e-08, cp 2e-08 cm^3/s
Decay times with lower level: 402.74, 35.65, 24.08 ns
Max curve change from lower level: 0.0117
Radiative coefficient 5e-14 cm^3/s: rate 53.9 s^-1
Auger coefficient 1e-31 cm^6/s: rate 0.12 s^-1
Surface velocity 100 cm/s, wafer 0.05 cm: rate 4000 s^-1
Degeneracy correction n0/(sqrt(8) Nc) = 3.8e-05
At 320 K, fixed cn, cp and energies: slow 335.5, fast 28.98 ns
With cn doubled: slow 201.5, fast 26.95 ns
success
```
